# Floquet Green's functions of a gated chain by matrix continued fractions: a numerical check

```python
"""
Floquet Green's function of a harmonically gated chain by matrix continued fractions.

Result under test: for H(t) = h + W exp(-i w t) + W^+ exp(+i w t) with static leads,
the components G_k(E) (k = photons absorbed) obey
    A_n G_n - W G_(n-1) - W^+ G_(n+1) = delta_(n,0),
    A_n = E + n*hbar*w - h - Sigma(E + n*hbar*w),
and two continued fractions, cut at |n| <= N, give the central block column of the
inverse of the truncated sideband matrix. Convergence in N is a separate question,
tested by an error identity, time propagation and known limits.

Symbols: h static chain matrix, W drive matrix, Sigma lead self-energy,
J hopping = hbar^2/(2 m a^2), a mesh step, photon = hbar*w, N largest photon index.
Energies in meV, lengths in nm, times in hbar/meV.
"""
import time
import numpy as np
from scipy import constants as const
from scipy.special import jv

MEV = 1e-3 * const.e
KINETIC = const.hbar**2 / (2 * const.m_e) / MEV * 1e18   # meV nm^2, free mass


def lead_self_energy(z, J):
    """Retarded self-energy of a half-infinite chain with band from 0 to 4J."""
    x = complex(z) - 2 * J
    return (x - np.sqrt(x - 2 * J) * np.sqrt(x + 2 * J)) / 2


def make_wire(a, mass, length, v_static, v_drive, softness=0.0):
    """Return J, h, W for a gated stretch; softness (nm) rounds the gate edges."""
    J = KINETIC / mass / a**2
    padding = 6 * softness
    sites = int(round((length + 2 * padding) / a))
    x = (np.arange(sites) - (sites - 1) / 2) * a
    if softness > 0:
        shape = 0.5 * (np.tanh((x + length / 2) / softness)
                       - np.tanh((x - length / 2) / softness))
    else:
        shape = np.ones(sites)
    h = np.diag(2 * J + v_static * shape) - J * (np.eye(sites, k=1) + np.eye(sites, k=-1))
    return J, h, np.diag(v_drive / 2 * shape)


def sideband_block(h, J, z, leads):
    block = z * np.eye(len(h), dtype=complex) - h
    if leads:
        sigma = lead_self_energy(z, J)
        block[0, 0] -= sigma
        block[-1, -1] -= sigma
    return block


def continued_fraction(wire, z, photon, N, leads=True):
    """Return dictionaries G[k] and the outer resolvents R[n], n != 0."""
    J, h, W = wire
    Wd = W.conj().T
    z = complex(z)
    R = {}
    F_up = np.zeros_like(h, dtype=complex)
    F_down = np.zeros_like(h, dtype=complex)
    for n in range(N, 0, -1):
        R[n] = np.linalg.inv(sideband_block(h, J, z + n * photon, leads) - F_up)
        F_up = Wd @ R[n] @ W
        R[-n] = np.linalg.inv(sideband_block(h, J, z - n * photon, leads) - F_down)
        F_down = W @ R[-n] @ Wd
    G = {0: np.linalg.inv(sideband_block(h, J, z, leads) - F_up - F_down)}
    for n in range(1, N + 1):
        G[n] = R[n] @ W @ G[n - 1]
        G[-n] = R[-n] @ Wd @ G[-n + 1]
    return G, R


def sideband_matrix(wire, z, photon, N):
    """Truncated matrix whose blocks are time averages of H(t) exp(i q w t)."""
    J, h, W = wire
    M = len(h)
    phases = 2 * np.pi * np.arange(8) / 8
    fourier = {q: sum((h + 2 * W * np.cos(p)) * np.exp(1j * q * p) for p in phases) / 8
               for q in range(-3, 4)}
    big = np.zeros(((2 * N + 1) * M,) * 2, dtype=complex)
    for i in range(2 * N + 1):
        for j in range(max(0, i - 3), min(2 * N, i + 3) + 1):
            big[i * M:(i + 1) * M, j * M:(j + 1) * M] = -fourier[i - j]
        energy = complex(z) + (i - N) * photon
        diagonal = np.full(M, energy)
        diagonal[0] -= lead_self_energy(energy, J)
        diagonal[-1] -= lead_self_energy(energy, J)
        big[i * M:(i + 1) * M, i * M:(i + 1) * M] += np.diag(diagonal)
    return big


def direct_column(wire, z, photon, N):
    M = len(wire[1])
    rhs = np.zeros(((2 * N + 1) * M, M), dtype=complex)
    rhs[N * M:(N + 1) * M] = np.eye(M)
    X = np.linalg.solve(sideband_matrix(wire, z, photon, N), rhs)
    return {n: X[(n + N) * M:(n + N + 1) * M] for n in range(-N, N + 1)}


def probabilities(wire, E, photon, N, G=None):
    """Transmission and reflection probabilities per photon number, from the left."""
    J = wire[0]
    if G is None:
        G = continued_fraction(wire, E, photon, N)[0]
    gamma = {k: -2 * lead_self_energy(E + k * photon, J).imag for k in G}
    T = {k: gamma[k] * gamma[0] * abs(G[k][-1, 0])**2 for k in G}
    R = {k: abs((k == 0) - 1j * np.sqrt(gamma[k] * gamma[0]) * G[k][0, 0])**2 for k in G}
    return T, R


def total_T(wire, E, photon, N):
    return sum(probabilities(wire, E, photon, N)[0].values())


# ---------------------------------------------------------------- example inputs
mass, gate_length, mesh = 0.067, 40.0, 2.0
v_static, v_drive, E_in, frequency = 8.0, 5.0, 10.0, 1.0e12
photon = const.h * frequency / MEV
N_ref = 30
wire = make_wire(mesh, mass, gate_length, v_static, v_drive)
J, h, W = wire
M = len(h)
print(f"effective mass {mass} m_e, gate length {gate_length:.0f} nm, mesh {mesh:.1f} nm")
print(f"sites under gate {M}, hopping J = {J:.3f} meV")
print(f"barrier {v_static:.1f} meV, drive amplitude {v_drive:.1f} meV, E = {E_in:.1f} meV")
print(f"frequency {frequency/1e12:.1f} THz, photon energy {photon:.4f} meV, "
      f"V1/photon = {v_drive/photon:.4f}")

# ------------------------------ same-N identity, convergence in N, unitarity
G_ref, _ = continued_fraction(wire, E_in, photon, N_ref)
T_ref, R_ref = probabilities(wire, E_in, photon, N_ref, G_ref)
T_sum = sum(T_ref.values())
print("N | sum of T_k | relative error of G_0 | CF minus direct, relative | T+R-1")
errors = {}
for N in (0, 1, 2, 3, 4, 6, 8, 12):
    G, _ = continued_fraction(wire, E_in, photon, N)
    D = direct_column(wire, E_in, photon, N)
    scale = np.abs(G[0]).max()
    mismatch = max(np.abs(G[k] - D[k]).max() for k in G) / scale
    errors[N] = np.linalg.norm(G[0] - G_ref[0]) / np.linalg.norm(G_ref[0])
    T, R = probabilities(wire, E_in, photon, N, G)
    defect = sum(T.values()) + sum(R.values()) - 1
    assert mismatch < 1e-10 and abs(defect) < 1e-10
    print(f"{N:2d} | {sum(T.values()):.8f} | {errors[N]:.2e} | {mismatch:.1e} | {defect:.1e}")
assert errors[1] > 1e-3      # unitary and equal to direct inversion, yet not converged
assert errors[12] < 1e-8

# ------------------------------ exact truncation-error identity
N = 2
inverse = np.linalg.inv(sideband_matrix(wire, E_in, photon, N))
worst = 0.0
G_cut, _ = continued_fraction(wire, E_in, photon, N)
for k in range(-N, N + 1):
    rows = slice((k + N) * M, (k + N + 1) * M)
    predicted = (inverse[rows, 2 * N * M:] @ W.conj().T @ G_ref[N + 1]
                 + inverse[rows, :M] @ W @ G_ref[-N - 1])
    actual = G_ref[k] - G_cut[k]
    worst = max(worst, np.linalg.norm(actual - predicted) / np.linalg.norm(actual))
assert worst < 1e-8
print(f"error identity at N = 2: largest relative deviation {worst:.1e}")

# ------------------------------ norm bound in the high-frequency regime (J = 1)
chain = 2 * np.eye(5) - np.eye(5, k=1) - np.eye(5, k=-1)
fast = (1.0, chain, np.diag([1.0, 0.5, 1.0, 0.2, 0.8]))
_, outer = continued_fraction(fast, 1.0, 9.0, 8)
bound_ratio = 0.0
for n, resolvent in outer.items():
    d = abs(1.0 + 9.0 * n) - np.linalg.norm(chain, 2) - 1.0
    assert d >= 2.0
    bound_ratio = max(bound_ratio, np.linalg.norm(resolvent, 2) * d / 2)
assert bound_ratio <= 1
print(f"norm bound, test chain: largest norm/bound = {bound_ratio:.3f}")

# ------------------------------ uniformly driven isolated chain: Bessel sum
z = E_in + 2.0j
small = make_wire(5.0, mass, gate_length, v_static, v_drive)
G, _ = continued_fraction(small, z, photon, 30, leads=False)
alpha = v_drive / photon
bessel_error = 0.0
for k in range(-3, 4):
    exact = sum(jv(k + m, alpha) * jv(m, alpha)
                * np.linalg.inv((z - m * photon) * np.eye(len(small[1])) - small[1])
                for m in range(-25, 26))
    bessel_error = max(bessel_error, np.abs(G[k] - exact).max() / np.abs(G[0]).max())
assert bessel_error < 1e-10
print(f"isolated chain against Bessel sum: relative error {bessel_error:.1e}")

# ------------------------------ time propagation with long explicit leads
J5, h5, W5 = small
eta = 0.1 * J5
z = E_in + 1j * eta
lead_sites, steps, waiting = 300, 2000, 8
size = 2 * lead_sites + len(h5)
gated = slice(lead_sites, lead_sites + len(h5))
static = np.full(size, 2 * J5 - z)
static[gated] += v_static
source = np.zeros(size, dtype=complex)
source[lead_sites] = 1.0


def slope(phi, t):
    out = static * phi + source
    out[gated] += v_drive * np.cos(photon * t) * phi[gated]
    out[1:] -= J5 * phi[:-1]
    out[:-1] -= J5 * phi[1:]
    return -1j * out


dt = 2 * np.pi / photon / steps
phi = np.zeros(size, dtype=complex)
components = {k: np.zeros(len(h5), dtype=complex) for k in range(-3, 4)}
for step in range((waiting + 1) * steps):
    t = step * dt
    if step >= waiting * steps:
        for k in components:
            components[k] += phi[gated] * np.exp(1j * k * photon * t) / steps
    s1 = slope(phi, t)
    s2 = slope(phi + dt / 2 * s1, t + dt / 2)
    s3 = slope(phi + dt / 2 * s2, t + dt / 2)
    s4 = slope(phi + dt * s3, t + dt)
    phi = phi + dt / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
G, _ = continued_fraction(small, z, photon, 20)
time_error = max(np.abs(components[k] - G[k][:, 0]).max() for k in components)
time_error /= np.abs(G[0][:, 0]).max()
assert time_error < 1e-6     # fourth-order time stepping
print(f"time propagation (5 nm mesh, Im E = {eta:.3f} meV): relative error {time_error:.1e}")

# ------------------------------ static barrier and frozen-gate limits
q = np.sqrt((E_in - v_static) * mass / KINETIC)
T_barrier = 1 / (1 + v_static**2 * np.sin(q * gate_length)**2
                 / (4 * E_in * (E_in - v_static)))
static_T = [total_T(make_wire(a, mass, gate_length, v_static, 0.0), E_in, photon, 0)
            for a in (2.0, 1.0)]
barrier_errors = [value - T_barrier for value in static_T]
assert abs(barrier_errors[1]) < 5e-3 and 3 < barrier_errors[0] / barrier_errors[1] < 5
print(f"static barrier T: formula {T_barrier:.5f}, mesh 2 nm {static_T[0]:.5f}, "
      f"mesh 1 nm {static_T[1]:.5f}")
frozen = np.mean([total_T(make_wire(mesh, mass, gate_length,
                                    v_static + v_drive * np.cos(p), 0.0), E_in, photon, 0)
                  for p in 2 * np.pi * np.arange(64) / 64])
slow = total_T(wire, E_in, 0.02 * photon, 40)
assert abs(slow - frozen) < 5e-3
print(f"frozen-gate average T {frozen:.5f}; Floquet at 0.02 THz {slow:.5f}")

# ------------------------------ physical results of the example
print("k | outgoing energy (meV) | T_k | R_k")
for k in range(-3, 5):
    print(f"{k:2d} | {E_in + k*photon:7.3f} | {T_ref[k]:.6f} | {R_ref[k]:.6f}")
gamma = {k: -2 * lead_self_energy(E_in + k * photon, J).imag for k in G_ref}
T_back = sum(gamma[k] * gamma[0] * abs(G_ref[k][0, -1])**2 for k in G_ref)
assert abs(T_back - T_sum) < 1e-10
quantum = 2 * const.e**2 / const.h * 1e6
print(f"total transmission left to right {T_sum:.6f}, right to left {T_back:.6f}")
print(f"zero-temperature conductance at fixed gate potential {quantum*T_sum:.3f} uS (2e^2/h = {quantum:.3f} uS)")

# ------------------------------ mesh convergence and neglected effects
T_fine = total_T(make_wire(1.0, mass, gate_length, v_static, v_drive), E_in, photon, 12)
assert abs(T_fine - T_sum) < 0.02
print(f"mesh 2 nm -> 1 nm: total T {T_fine:.6f}, shift {T_fine - T_sum:+.6f}")
temperature = 4.0
kT = const.k * temperature / MEV
u = np.linspace(-10, 10, 161)
weight = 1 / (4 * np.cosh(u / 2)**2)
weight /= weight.sum()
T_warm = sum(w * total_T(wire, E_in + x * kT, photon, 10) for w, x in zip(weight, u))
print(f"temperature {temperature:.0f} K (kT = {kT:.4f} meV): T {T_warm:.5f}, "
      f"shift {T_warm - T_sum:+.5f}")
nonparabolicity = 0.6e-3      # 1/meV, rough value for GaAs
heavier = mass * (1 + nonparabolicity * E_in)
T_heavy = total_T(make_wire(mesh, heavier, gate_length, v_static, v_drive), E_in, photon, 12)
print(f"nonparabolic mass {heavier:.5f} m_e (rough 0.6 per eV): shift {T_heavy - T_sum:+.5f}")
softness = 5.0
T_soft = total_T(make_wire(mesh, mass, gate_length, v_static, v_drive, softness),
                 E_in, photon, 12)
print(f"hyperbolic-tangent gate edges, scale length {softness:.0f} nm: T {T_soft:.5f}, shift {T_soft - T_sum:+.5f}")
for label, threshold in (("second subband", 20.0), ("optical phonon", 36.0)):
    share = sum(T_ref[k] + R_ref[k] for k in T_ref if E_in + k * photon > threshold)
    print(f"probability of leaving above {threshold:.0f} meV (rough {label} energy): {share:.2e}")
permittivity = 12.9           # rough static value for GaAs
density = 2 / np.pi * np.sqrt(E_in * mass / KINETIC)
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity) * density * 1e9 / MEV
print(f"electron density {density:.4f} per nm, relative permittivity {permittivity}")
print(f"Coulomb energy at mean spacing {coulomb:.2f} meV, ratio to E {coulomb/E_in:.2f}")

# ------------------------------ cost
start = time.perf_counter()
continued_fraction(wire, E_in, photon, N_ref)
middle = time.perf_counter()
direct_column(wire, E_in, photon, N_ref)
end = time.perf_counter()
assert middle - start < end - middle
print(f"time at N = {N_ref}: continued fraction {1e3*(middle-start):.1f} ms, "
      f"dense direct solution {1e3*(end-middle):.1f} ms")
print("OK")
```

Running it gives:

```
effective mass 0.067 m_e, gate length 40 nm, mesh 2.0 nm
sites under gate 20, hopping J = 142.164 meV
barrier 8.0 meV, drive amplitude 5.0 meV, E = 10.0 meV
frequency 1.0 THz, photon energy 4.1357 meV, V1/photon = 1.2090
N | sum of T_k | relative error of G_0 | CF minus direct, relative | T+R-1
 0 | 0.71716259 | 9.96e-01 | 2.7e-14 | 0.0e+00
 1 | 0.60452307 | 2.10e-01 | 1.7e-14 | 2.2e-16
 2 | 0.56297269 | 1.56e-02 | 2.0e-14 | -1.1e-16
 3 | 0.56048847 | 5.48e-04 | 1.6e-14 | 1.3e-15
 4 | 0.56047769 | 1.11e-05 | 1.9e-14 | 4.4e-16
 6 | 0.56047798 | 2.33e-09 | 1.8e-14 | 4.4e-16
 8 | 0.56047798 | 2.85e-13 | 2.0e-14 | -6.7e-16
12 | 0.56047798 | 4.09e-17 | 1.9e-14 | -1.3e-15
error identity at N = 2: largest relative deviation 6.3e-13
norm bound, test chain: largest norm/bound = 0.493
isolated chain against Bessel sum: relative error 7.6e-16
time propagation (5 nm mesh, Im E = 2.275 meV): relative error 5.2e-12
static barrier T: formula 0.72088, mesh 2 nm 0.71716, mesh 1 nm 0.71996
frozen-gate average T 0.53583; Floquet at 0.02 THz 0.53582
k | outgoing energy (meV) | T_k | R_k
-3 |  -2.407 | -0.000000 | 0.000000
-2 |   1.729 | 0.009766 | 0.019516
-1 |   5.864 | 0.086698 | 0.214797
 0 |  10.000 | 0.097360 | 0.181580
 1 |  14.136 | 0.308402 | 0.017113
 2 |  18.271 | 0.055522 | 0.005217
 3 |  22.407 | 0.002657 | 0.001187
 4 |  26.543 | 0.000072 | 0.000107
total transmission left to right 0.560478, right to left 0.560478
zero-temperature conductance at fixed gate potential 43.426 uS (2e^2/h = 77.481 uS)
mesh 2 nm -> 1 nm: total T 0.562787, shift +0.002309
temperature 4 K (kT = 0.3447 meV): T 0.55619, shift -0.00429
nonparabolic mass 0.06740 m_e (rough 0.6 per eV): shift +0.00071
hyperbolic-tangent gate edges, scale length 5 nm: T 0.64691, shift +0.08643
probability of leaving above 20 meV (rough second subband energy): 4.03e-03
probability of leaving above 36 meV (rough optical phonon energy): 2.59e-09
electron density 0.0844 per nm, relative permittivity 12.9
Coulomb energy at mean spacing 9.42 meV, ratio to E 0.94
time at N = 30: continued fraction 7.4 ms, dense direct solution 521.6 ms
OK
```
